# Charge loss from a SONOS nitride: when the lever arm goes missing

## The model and the question

A SONOS stack consists of silicon, a tunnel oxide of thickness $d_t$, a nitride of thickness $d_n$, a blocking oxide of thickness $d_b$ and a gate. Depth $x$ is measured into the nitride from its face on the tunnel oxide. At $t=0$ every trap holds one electron, and the traps have uniform density $N$. An emptied trap is neutral. The electrons tunnel back to empty states in the silicon and are not recaptured.

A trap at depth $x$ empties with the time constant

$$\tau(x)=\tau_0\,e^{x/\lambda},\qquad \lambda=\frac{1}{2\kappa},\qquad \kappa=\frac{\sqrt{2m^*E_T}}{\hbar}.$$

The tunnelling rate follows the squared amplitude of the trapped state's tail, which gives the factor 2. The passage through the tunnel oxide is contained in $\tau_0$. The barrier is taken as flat, so $\kappa$ does not depend on the stored charge.

All parameters of this model stack are assumed:

| Quantity | Assumed value |
|---|---|
| Tunnel oxide $d_t$ | 2 nm |
| Nitride $d_n$ | 5 nm |
| Blocking oxide $d_b$ | 5 nm |
| Relative permittivity, oxides | 3.9 |
| Relative permittivity, nitride | 7.5 |
| Trap density $N$ | 10¹⁹ $\mathrm{cm^{-3}}$ |
| Trap depth $E_T$ below the nitride conduction band | 1.5 eV |
| Tunnelling mass $m^*/m_e$ in the nitride | 0.4 |
| Time constant $\tau_0$ at $x=0$ | 10⁻⁴ s |
| Attempt rate for thermal emission $\nu$ | 10¹³ $\mathrm{s^{-1}}$ |

These values give $\lambda=$ 0.126 nm.

The temperature is 300 K. Thermal emission over the trap depth has the time constant $\nu^{-1}e^{E_T/k_BT}=$ 1.58 × 10¹² s. In ten years, taken as 3.156 × 10⁸ s, it would empty a fraction 2.00 × 10⁻⁴ of the traps. It is left out below, and the remaining tunnelling model contains no temperature.

**Question:** by how much does the threshold voltage fall in ten years?

Below, $q>0$ is the elementary charge, $\varepsilon_{ox}$ and $\varepsilon_n$ are absolute permittivities, and charge and voltage losses are counted as positive. The threshold voltage is the gate voltage that produces a fixed field and potential at the silicon surface.

## An attempt that is wrong

> **Wrong from here to the end of this section. The answer must not be used.**

**Step 1.** After time $t$, a fraction $1-e^{-t/\tau(x)}$ of the traps at depth $x$ is empty. The charge lost per area is

$$Q(t)=qN\int_0^{d_n}\left(1-e^{-t/\tau(x)}\right)dx .$$

**Step 2.** Put $\theta=t/\tau_0$ and $u=\theta e^{-x/\lambda}$, so that $dx=-\lambda\,du/u$. Then

$$Q=qN\lambda\int_{u_n}^{\theta}\frac{1-e^{-u}}{u}\,du,\qquad u_n=\frac{t}{\tau(d_n)} .$$

For $\tau_0\ll t\ll\tau(d_n)$ the lower limit may be set to zero, and the integral tends to $\ln\theta+\gamma$, with Euler's constant $\gamma=$ 0.577. Hence

$$Q=qNX,\qquad X=\lambda\left[\ln\frac{t}{\tau_0}+\gamma\right].$$

**Step 3.** The gate stack has the capacitance per area $C_G$, with

$$\frac1{C_G}=\frac{d_t+d_b}{\varepsilon_{ox}}+\frac{d_n}{\varepsilon_n}.$$

**Step 4.** Charge divided by capacitance is voltage, so

$$\Delta V_{\text{wrong}}=\frac{Q}{C_G}=\frac{qNX}{C_G}.$$

**Step 5.** After ten years the emptied depth is $X=$ 3.70 nm, and the threshold has fallen by 1.65 V. **(Wrong answer.)**

## The symptom

Compare this loss with the shift that was stored at the start. Gauss's law gives the stored shift without any use of Step 4.

Hold the silicon surface field fixed and fill the nitride with electrons. Let the displacement $D$ count as positive from gate to silicon. Field lines from the gate end on the electrons, so filling raises $D$ at depth $x$ by $qNx$, and throughout the blocking oxide by $qNd_n$. Integrating $D/\varepsilon$ gives the extra gate voltage:

$$V_{\text{st}}=\int_0^{d_n}\frac{qNx}{\varepsilon_n}\,dx+\frac{qNd_nd_b}{\varepsilon_{ox}}
=qN\left(\frac{d_n^2}{2\varepsilon_n}+\frac{d_nd_b}{\varepsilon_{ox}}\right).$$

For the model stack this is 1.46 V, which is less than the claimed loss of 1.65 V. Yet the emptied depth of 3.70 nm is smaller than the nitride thickness of 5 nm, so electrons remain. The attempt therefore predicts a negative remaining shift from negative charge, whereas trapped electrons make the shift positive.

## The faulty line

The faulty line is Step 4. Dividing by $C_G$ treats every lost electron as if it had sat at the silicon surface, with the whole stack between it and the gate. An electron inside the nitride has less dielectric between itself and the gate, and this amount shrinks as $x$ grows. Steps 1 to 3 stand.

## The mended derivation

### The lever arm

Place a sheet of $n$ electrons per area at depth $x$ and hold the silicon surface field fixed. The displacement between sheet and silicon is unchanged. Between gate and sheet it rises by $qn$. The gate voltage must therefore rise by $qn\,s(x)$, with

$$s(x)=\frac{d_b}{\varepsilon_{ox}}+\frac{d_n-x}{\varepsilon_n}=s_0-\frac{x}{\varepsilon_n},\qquad s_0=\frac{d_b}{\varepsilon_{ox}}+\frac{d_n}{\varepsilon_n}.$$

The dimensionless lever arm is $C_Gs(x)$. Step 4 replaced it by 1.

### The threshold loss

The lever arm belongs inside the integral over depth:

$$\Delta V(t)=qN\int_0^{d_n}s(x)\left(1-e^{-t/\tau(x)}\right)dx .$$

Define $G(x)=\int_0^x s(x')\,dx'=s_0x-x^2/(2\varepsilon_n)$ and integrate by parts. The boundary term vanishes at $x=0$ because $G(0)=0$. At $x=d_n$ it tends to zero because $t\ll\tau(d_n)$. With the same variable $u$ as before,

$$\Delta V=qN\int_{u_n}^{\theta}G\!\left(\lambda\ln\frac{\theta}{u}\right)e^{-u}\,du .$$

For $\tau_0\ll t\ll\tau(d_n)$ the limits may be taken as $0$ and $\infty$. The averages needed with weight $e^{-u}$ are

$$\langle\ln u\rangle=-\gamma,\qquad \langle\ln^2u\rangle=\gamma^2+\frac{\pi^2}{6}.$$

The depth $\lambda\ln(\theta/u)$ thus has mean $X$ and variance $\pi^2\lambda^2/6$. Its mean square is the sum of $X^2$ and this variance, so

$$\boxed{\;\Delta V(t)=qN\left[s_0X-\frac{X^2+\pi^2\lambda^2/6}{2\varepsilon_n}\right],\qquad X=\lambda\left(\ln\frac{t}{\tau_0}+\gamma\right)\;}$$

After ten years the threshold has fallen by **1.14 V**. A positive shift of 0.323 V remains, as the electrons still in the nitride require.

### The current and the depth map

Let $J$ be the charge crossing the tunnel oxide per area and time. Differentiating $Q$ gives, in the same time range,

$$J=\frac{dQ}{dt}=\frac{qN\lambda}{t}.$$

At ten years $J$ is 6.40 × 10⁻¹⁷ $\mathrm{A/cm^2}$.

If the density varies with depth, the same differentiation gives

$$J\,t=q\int_0^{d_n}N(x)\,\frac{t}{\tau(x)}\,e^{-t/\tau(x)}\,dx .$$

The weight $(t/\tau)e^{-t/\tau}$ peaks where $\tau(x)=t$, which is at $x=\lambda\ln(t/\tau_0)$. Its area is $\lambda$, its mean depth is $X$, and its standard deviation is $\pi\lambda/\sqrt6=$ 0.162 nm. Thus $Jt/(q\lambda)$ reads $N$ near the front with a depth resolution of order $\lambda$.

A threshold measurement reads a different product. The lever arm enters the integrand:

$$t\,\frac{d\Delta V}{dt}=q\int_0^{d_n}N(x)\,s(x)\,\frac{t}{\tau(x)}\,e^{-t/\tau(x)}\,dx .$$

For uniform $N$ this becomes $qN\lambda\,s(X)$. The charge loss is a straight line against $\ln t$, but the threshold loss bends: its slope falls as the front moves toward the gate.

## The size of the error

Since $1/C_G-s(x)=d_t/\varepsilon_{ox}+x/\varepsilon_n$, the excess of the wrong loss is

$$\Delta V_{\text{wrong}}-\Delta V=qN\left[\frac{d_tX}{\varepsilon_{ox}}+\frac{X^2+\pi^2\lambda^2/6}{2\varepsilon_n}\right].$$

At ten years the first term contributes 0.343 V. It comes from counting the tunnel oxide as part of the lever arm. The second contributes 0.165 V and comes from the depth of the traps in the nitride. Replacing $1/C_G$ by the constant $s_0$ would remove the first term and leave the second.

| Time (s) | Emptied depth $X$ (nm) | Wrong loss (V) | Correct loss (V) | Wrong/correct |
|---|---|---|---|---|
| 1 | 1.23 | 0.549 | 0.416 | 1.32 |
| 10⁴ | 2.39 | 1.07 | 0.775 | 1.38 |
| 3.156 × 10⁸ | 3.70 | 1.65 | 1.14 | 1.45 |

### Error in the slope and in the trap density

The wrong formula gives a constant slope of 0.129 V per decade of time. The correct slope at ten years is $qN\lambda\,s(X)\ln 10=$ 0.0764 V per decade.

Someone who converts the correct slope to a density with $1/C_G$ obtains $N\,C_Gs(X)$. At ten years this is 0.591 times the true density. Because $s(X)$ falls with time, uniform traps would appear to thin out toward the gate.

### Error in the retention time

Suppose retention ends when half of the stored shift is gone. Setting $\Delta V=V_{\text{st}}/2$ in the boxed result gives a quadratic equation for $X$. Its root inside the nitride is

$$X_{1/2}=\varepsilon_n\left[s_0-\sqrt{s_0^2-\frac{2A}{\varepsilon_n}}\right],\qquad A=\frac{V_{\text{st}}}{2qN}+\frac{\pi^2\lambda^2}{12\,\varepsilon_n}.$$

The time follows from $t_{1/2}=\tau_0\,e^{X_{1/2}/\lambda-\gamma}$ and is 3090 s. The wrong formula instead requires $X=C_GV_{\text{st}}/(2qN)$ and gives 25.4 s. The correct time is 122 times longer, because an error in depth enters the time through an exponential.

For uniform traps, the safe order of work is to find the emptied fraction at each depth, multiply by $qN\,s(x)$, and then integrate. The total charge $Q$ alone does not fix the threshold shift, since equal charges at different depths have different lever arms.